# Interband tunnelling in a uniform field, with estimates for GaAs and InSb: verification in Python

```python
# Result under test: two-band model H(k) = (Eg/2) sz + hbar v k sx, hbar dk/dt = F = eE.
# Interband probability per full passage of k=0: P = exp(-E0/E), E0 = pi Eg^2/(4 hbar v e).
# Symbols: D = Eg/2, s = v F, delta = D^2/(2 hbar s), so P = exp(-2 pi delta);
# kappa0 = Eg/(2 hbar v); m* = Eg/(2 v^2); a = hbar v F/Eg^2 = 1/(8 delta) admixture at k=0,
# a (1+k^2/kappa0^2)^(-3/2) elsewhere. Isotropic 4x4 model: pair generation rate per volume
# G = 2 F^2 exp(-E0/E)/((2 pi)^3 hbar^2 v), current J = e G W. Model tests use hbar = s = 1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import lambertw, gamma

pi = np.pi
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.array([[1, 0], [0, -1]], complex)
ax, ay, az = (np.kron(sx, m) for m in (sx, sy, sz))
beta = np.kron(sz, np.eye(2))

def evolve(A, B, psi, t0, t1, hb=1.0):
    # batch Schroedinger integration with H(t) = t A + B
    shape = psi.shape
    rhs = lambda t, y: (-1j / hb * ((t * A + B) @ y.reshape(shape))).ravel()
    sol = solve_ivp(rhs, (t0, t1), psi.astype(complex).ravel(), method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1].reshape(shape)

def bands(A, B, t):
    vec = np.linalg.eigh(t * A + B)[1]
    half = vec.shape[-1] // 2
    return vec[..., :half], vec[..., half:]

def upper_pop(A, B, t, psi):
    up = bands(A, B, t)[1]
    return np.sum(abs(np.conj(np.swapaxes(up, -1, -2)) @ psi) ** 2, axis=(-1, -2))

def edge(delta, T):
    # first-order admixture left at the ends of a finite sweep; sets the tolerances
    return (1 + T ** 2 / (2 * delta)) ** -1.5 / (8 * delta)

# full sweeps, admixture at k=0, reversal, sudden start
T = 30.0
deltas = np.array([0.05, 0.2, 0.5, 1.0, 1.5, 4.0, 6.0])
B = np.sqrt(2 * deltas)[:, None, None] * sz
mid = evolve(sx, B, bands(sx, B, -T)[0], -T, 0.0)
pop_mid = upper_pop(sx, B, 0.0, mid)
pop_end = upper_pop(sx, B, T, evolve(sx, B, mid, 0.0, T))
assert np.all(abs(np.sqrt(pop_end) - np.exp(-pi * deltas)) < 2.5 * edge(deltas, T) + 1e-6)
for d, p in zip(deltas[:5], pop_end[:5]):
    print(f"delta {d:.2f}: P integrated {p:.5e}, exp(-2 pi delta) {np.exp(-2*pi*d):.5e}")
adm = 1 / (8 * deltas[5:])
sudden = upper_pop(sx, B[5:], T, evolve(sx, B[5:], bands(sx, B[5:], 0.0)[0], 0.0, T))
tol = 40 * adm ** 2 + 3 * edge(deltas[5:], T) / adm   # next adiabatic order is about 21 a^2
assert np.all(abs(pop_mid[5:] / adm ** 2 - 1) < tol)
assert np.all(abs(sudden / adm ** 2 - 1) < tol)
assert np.all(pop_end[5:] < 1e-4 * pop_mid[5:])
for d, a_, p, q in zip(deltas[5:], adm, pop_mid[5:], sudden):
    print(f"delta {d:.0f}: a^2 {a_**2:.4e}, pop at k=0 {p:.4e}, sudden start {q:.4e},"
          f" P {np.exp(-2*pi*d):.2e}")

# contour-integral solution on the ray u = exp(x - i pi/4)
xg = np.linspace(-40.0, 3.5, 43501)
logu = xg - 1j * pi / 4
u = np.exp(logu)
def contour_state(delta, t):
    nu = 1j * delta
    w = np.exp(nu * logu - 1j * u ** 2 / 4 + 1j * u * t) * u * (xg[1] - xg[0])
    f = -np.sum(w * (-1j * u / 2 + 1j * t)) / nu
    fprime = 1j * np.sum(w)
    c1 = f * np.exp(-0.5j * t * t)
    c2 = 1j * fprime * np.exp(-0.5j * t * t) / np.sqrt(2 * delta)
    return np.array([[c1 + c2], [c1 - c2]]) / np.sqrt(2)
for d in (0.3, 0.8):
    Bd = np.sqrt(2 * d) * sz
    norm = abs(gamma(1j * d)) ** 2 * np.exp(pi * d)
    assert abs(abs(gamma(1j * d)) ** 2 * d * np.sinh(pi * d) / pi - 1) < 1e-12
    for t in (-5.0, -1.0, 0.0, 2.0, 5.0):
        assert abs(np.sum(abs(contour_state(d, t)) ** 2) / norm - 1) < 1e-8
    moved = evolve(sx, Bd, contour_state(d, -5.0), -5.0, 5.0)
    assert np.max(abs(moved - contour_state(d, 5.0))) < 1e-7 * np.sqrt(norm)
    assert np.sqrt(upper_pop(sx, Bd, -5.0, contour_state(d, -5.0)) / norm) < 1.5 * edge(d, 5.0)
    p = upper_pop(sx, Bd, 5.0, contour_state(d, 5.0)) / norm
    assert abs(np.sqrt(p) - np.exp(-pi * d)) < 1.5 * edge(d, 5.0)
    assert abs(2 * pi / d / norm - (1 - p)) < 3 * edge(d, 5.0)   # saddle-point weight

# 4x4 isotropic model with transverse momentum
D0, qy, qz = 0.8, np.array([0.0, 0.5, 0.9]), np.array([0.0, -0.3, 0.6])
B4 = D0 * beta + qy[:, None, None] * ay + qz[:, None, None] * az
pop4 = upper_pop(ax, B4, 20.0, evolve(ax, B4, bands(ax, B4, -20.0)[0], -20.0, 20.0))
deff = (D0 ** 2 + qy ** 2 + qz ** 2) / 2
assert np.all(abs(np.sqrt(pop4 / 2) - np.exp(-pi * deff)) < 2.5 * edge(deff, 20.0) + 1e-6)

# worked example
hbar, e, me = sc.hbar, sc.e, sc.m_e
W, J0 = 1e-6, 1e4
print(f"chosen: width W {W:.0e} m, current J0 {J0:.0e} A/m^2, P tolerances 1e-3, 1e-6")
materials = {"GaAs": (1.5, 0.067, 0.57, 1.4), "InSb": (0.24, 0.014, 0.65, 0.17)}
scale = {}
for name, (Eg_eV, mr, lat, Eg_room) in materials.items():
    Eg = Eg_eV * e
    v = np.sqrt(Eg / (2 * mr * me))
    k0 = Eg / (2 * hbar * v)
    E0 = pi * Eg ** 2 / (4 * hbar * v * e)
    scale[name] = E0
    # curvature of the diagonalized upper band
    top = lambda k: np.linalg.eigvalsh(Eg_eV / 2 * sz + hbar * v * k / e * sx)[1] * e
    h = 1e-3 * k0
    assert abs(hbar ** 2 * h ** 2 / (top(h) - 2 * top(0) + top(-h)) / (mr * me) - 1) < 1e-5
    E3, E6 = E0 / np.log(1e3), E0 / np.log(1e6)
    # units eV, nm, fs from here for the direct checks
    hb, vn, Fn = hbar / e * 1e15, v * 1e-6, E3 * 1e-9
    kappa = lambda x: np.max(np.linalg.eigvals(
        1j / (hb * vn) * sx @ (-Fn * x * np.eye(2) - Eg_eV / 2 * sz)).real)
    xt = Eg_eV / (2 * Fn)
    wkb = 2 * quad(kappa, -xt, xt, epsrel=1e-9)[0]
    assert abs(wkb / (E0 / E3) - 1) < 1e-6
    assert abs(wkb * E3 / (pi * np.sqrt(2 * mr * me) * Eg ** 1.5 / (4 * hbar * e)) - 1) < 1e-6
    tmax = 10 * k0 * 1e-9 * hb / Fn      # sweep over |k| < 10 kappa0
    A2, B2 = vn * Fn * sx, Eg_eV / 2 * sz
    Pnum = upper_pop(A2, B2, tmax, evolve(A2, B2, bands(A2, B2, -tmax)[0], -tmax, tmax, hb))
    amp = lambda E: hbar * v * e * E / Eg ** 2
    assert abs(np.sqrt(Pnum) - np.sqrt(1e-3)) < 2.5 * amp(E3) * 101 ** -1.5 + 1e-6
    G = lambda E: 2 * (e * E) ** 2 * np.exp(-E0 / E) / ((2 * pi) ** 3 * hbar ** 2 * v)
    C = J0 * (2 * pi) ** 3 * hbar ** 2 * v / (2 * e ** 3 * W)
    EJ = E0 / (2 * lambertw(E0 / (2 * np.sqrt(C))).real)
    root = brentq(lambda E: np.log(e * G(E) * W / J0), E0 / 100, E0, rtol=1e-12)
    assert abs(root / EJ - 1) < 1e-9
    kF = np.sqrt(e * EJ / (hbar * v))
    def ring(y):
        ev = np.linalg.eigvalsh(Eg_eV / 2 * beta + hbar * v * kF * y / e * (0.6 * ay + 0.8 * az))
        gap = (ev[2] - ev[1]) * e
        return 2 * pi * y * np.exp(-pi * gap ** 2 / (4 * hbar * v * e * EJ))
    Gq = 2 * e * EJ / hbar / (2 * pi) ** 3 * kF ** 2 * quad(ring, 0, 5, epsabs=0, epsrel=1e-10)[0]
    assert abs(Gq / G(EJ) - 1) < 1e-7
    assert Eg / (e * EJ) < 0.1 * W and k0 * 1e-9 < 0.1 * 2 * pi / lat
    print(f"{name} rough inputs: Eg {Eg_eV} eV, m*/me {mr}, lattice {lat} nm")
    print(f"{name} v {v:.3e} m/s, hbar v {hb*vn:.4f} eV nm")
    print(f"{name} kappa0 {k0*1e-9:.3f} 1/nm, 2pi/lattice {2*pi/lat:.2f} 1/nm")
    print(f"{name} E0 {E0:.3e} V/m = {E0/100:.3e} V/cm")
    for lab, E in (("P=1e-3", E3), ("P=1e-6", E6), ("J=J0", EJ)):
        print(f"{name} {lab}: E {E:.3e} V/m = {E/100:.3e} V/cm, E0/E {E0/E:.2f}")
        print(f"  a {amp(E):.4f}, a^2 {amp(E)**2:.2e}, length Eg/F {Eg/(e*E)*1e9:.1f} nm,"
              f" time Eg/(vF) {Eg/(v*e*E)*1e15:.1f} fs")
    print(f"{name} P integrated at the P=1e-3 field, |k|<10 kappa0: {Pnum:.4e}")
    print(f"{name} at J=J0: P {np.exp(-E0/EJ):.2e}, G {G(EJ):.3e} 1/(m^3 s), voltage {EJ*W:.1f} V")
    print(f"{name} prefactor G/P at J=J0: {G(EJ)*np.exp(E0/EJ):.3e} 1/(m^3 s)")
    E0r = pi * (Eg_room * e) ** 2 / (4 * hbar * v * e)
    print(f"{name} rough room-T gap {Eg_room} eV, same v: E0 {E0r:.3e} V/m, ratio {E0r/E0:.2f}")
print(f"E0 ratio GaAs/InSb {scale['GaAs']/scale['InSb']:.1f}")
print(f"ln(1e3) {np.log(1e3):.3f}, ln(1e6) {np.log(1e6):.3f}")
Eav = 4e7
print(f"GaAs rough avalanche field (input) {Eav:.0e} V/m: E0/E {scale['GaAs']/Eav:.1f},"
      f" P {np.exp(-scale['GaAs']/Eav):.1e}")
print("all tests passed")
```

Running it gives:

```
delta 0.05: P integrated 7.30405e-01, exp(-2 pi delta) 7.30403e-01
delta 0.20: P integrated 2.84602e-01, exp(-2 pi delta) 2.84610e-01
delta 0.50: P integrated 4.32139e-02, exp(-2 pi delta) 4.32139e-02
delta 1.00: P integrated 1.86606e-03, exp(-2 pi delta) 1.86744e-03
delta 1.50: P integrated 8.12188e-05, exp(-2 pi delta) 8.06995e-05
delta 4: a^2 9.7656e-04, pop at k=0 9.9850e-04, sudden start 9.9850e-04, P 1.22e-11
delta 6: a^2 4.3403e-04, pop at k=0 4.3894e-04, sudden start 4.3894e-04, P 4.24e-17
chosen: width W 1e-06 m, current J0 1e+04 A/m^2, P tolerances 1e-3, 1e-6
GaAs rough inputs: Eg 1.5 eV, m*/me 0.067, lattice 0.57 nm
GaAs v 1.403e+06 m/s, hbar v 0.9236 eV nm
GaAs kappa0 0.812 1/nm, 2pi/lattice 11.02 1/nm
GaAs E0 1.913e+09 V/m = 1.913e+07 V/cm
GaAs P=1e-3: E 2.770e+08 V/m = 2.770e+06 V/cm, E0/E 6.91
  a 0.1137, a^2 1.29e-02, length Eg/F 5.4 nm, time Eg/(vF) 3.9 fs
GaAs P=1e-6: E 1.385e+08 V/m = 1.385e+06 V/cm, E0/E 13.82
  a 0.0568, a^2 3.23e-03, length Eg/F 10.8 nm, time Eg/(vF) 7.7 fs
GaAs J=J0: E 8.997e+07 V/m = 8.997e+05 V/cm, E0/E 21.27
  a 0.0369, a^2 1.36e-03, length Eg/F 16.7 nm, time Eg/(vF) 11.9 fs
GaAs P integrated at the P=1e-3 field, |k|<10 kappa0: 1.0141e-03
GaAs at J=J0: P 5.81e-10, G 6.242e+28 1/(m^3 s), voltage 90.0 V
GaAs prefactor G/P at J=J0: 1.074e+38 1/(m^3 s)
GaAs rough room-T gap 1.4 eV, same v: E0 1.667e+09 V/m, ratio 0.87
InSb rough inputs: Eg 0.24 eV, m*/me 0.014, lattice 0.65 nm
InSb v 1.228e+06 m/s, hbar v 0.8082 eV nm
InSb kappa0 0.148 1/nm, 2pi/lattice 9.67 1/nm
InSb E0 5.598e+07 V/m = 5.598e+05 V/cm
InSb P=1e-3: E 8.103e+06 V/m = 8.103e+04 V/cm, E0/E 6.91
  a 0.1137, a^2 1.29e-02, length Eg/F 29.6 nm, time Eg/(vF) 24.1 fs
InSb P=1e-6: E 4.052e+06 V/m = 4.052e+04 V/cm, E0/E 13.82
  a 0.0568, a^2 3.23e-03, length Eg/F 59.2 nm, time Eg/(vF) 48.2 fs
InSb J=J0: E 3.724e+06 V/m = 3.724e+04 V/cm, E0/E 15.03
  a 0.0523, a^2 2.73e-03, length Eg/F 64.4 nm, time Eg/(vF) 52.5 fs
InSb P integrated at the P=1e-3 field, |k|<10 kappa0: 1.0141e-03
InSb at J=J0: P 2.97e-07, G 6.242e+28 1/(m^3 s), voltage 3.7 V
InSb prefactor G/P at J=J0: 2.102e+35 1/(m^3 s)
InSb rough room-T gap 0.17 eV, same v: E0 2.809e+07 V/m, ratio 0.50
E0 ratio GaAs/InSb 34.2
ln(1e3) 6.908, ln(1e6) 13.816
GaAs rough avalanche field (input) 4e+07 V/m: E0/E 47.8, P 1.7e-21
all tests passed
```
